# Disappearance of closed orbits on a square lattice in crossed fields

## Problem

An electron of charge $-e$ ($e>0$) moves in the nearest-neighbour band of a square lattice of period $a$,

$$\varepsilon(\mathbf k)=-2t\,(\cos k_xa+\cos k_ya),\qquad t>0 .$$

A magnetic field $\mathbf B=B\hat{\mathbf z}$, $B>0$, and an electric field $\mathbf E=E\hat{\mathbf x}$, $E\ge 0$, are uniform and constant. The motion is semiclassical, confined to this band and free of scattering:

$$\hbar\dot{\mathbf k}=-e(\mathbf E+\mathbf v\times\mathbf B),\qquad \mathbf v=\frac1\hbar\nabla_{\mathbf k}\varepsilon .$$

An orbit is called closed if it returns to the same $\mathbf k$ in the extended zone. Returning to a point that differs by a reciprocal-lattice vector does not count.

(a) Show that no closed orbit exists for $E>E_c=2taB/\hbar$, and settle the case $E=E_c$.

(b) Show that closed orbits exist for every $E<E_c$, and that open ones coexist with them if $E>0$. Find how the closed family shrinks as $E\to E_c$.

(c) Describe the motion above $E_c$ and find its mean velocity.

(d) What replaces the condition when $\mathbf E$ points in another in-plane direction?

(e) Evaluate the threshold for a square artificial lattice in a GaAs electron layer, and judge the neglected effects.

## Solution

### (a) No closed orbit above the threshold

The velocity is $\mathbf v=(2ta/\hbar)(\sin k_xa,\sin k_ya)$, and $\mathbf v\times\mathbf B=(v_yB,-v_xB,0)$. Hence

$$\hbar\dot k_x=-e(E+v_yB),\qquad \hbar\dot k_y=e\,v_xB. \tag{1}$$

Suppose an orbit closes after a time $T$. The integral of $\dot k_x$ over $T$ is then zero, so the first equation gives

$$\langle v_y\rangle=-\frac EB. \tag{2}$$

This is the usual $\mathbf E\times\mathbf B$ drift. The band, however, limits the velocity to $|v_y|\le v_m=2ta/\hbar$, and an average cannot exceed that limit. A closed orbit therefore requires $E/B\le v_m$, that is, $E\le E_c$. Above $E_c$ the electron would have to drift faster than the band permits.

At $E=E_c$ the average in (2) equals the lowest possible value, $-v_m$. Since $v_y$ is continuous and never lower than this, it must equal $-v_m$ at all times. Then $k_y$ is constant, the second equation of (1) gives $v_x=0$, and the first gives $\dot k_x=0$. What remains are stationary points, with no orbit encircling them.

The extended-zone definition matters. Part (c) shows that above $E_c$ each orbit winds round the Brillouin zone and meets itself modulo a reciprocal-lattice vector.

### (b) The closed family below the threshold

Consider $K=\varepsilon+\hbar(E/B)k_y$. From (1),

$$\dot K=\hbar\mathbf v\cdot\dot{\mathbf k}+\frac{\hbar E}{B}\dot k_y=(-eEv_x-ev_xv_yB+ev_xv_yB)+eEv_x=0,$$

so orbits follow level curves of $K$. With $\phi=k_xa$, $\theta=k_ya$ and $u=E/E_c$,

$$\frac K{2t}=-\cos\phi+g(\theta),\qquad g(\theta)=-\cos\theta+u\theta. \tag{3}$$

Stationary points obey $\sin\phi=0$ and $\sin\theta=-u$. Let $\alpha=\arcsin u$ and $0\le u<1$. The second derivatives of (3) are $\cos\phi$ and $\cos\theta$, so $(0,-\alpha)$ is a nondegenerate minimum and $(\pi,\pi+\alpha)$ a nondegenerate maximum. Nearby level curves are closed ovals without stationary points on them, and the electron completes them in finite time. Closed orbits thus exist for every $E<E_c$.

Open orbits also exist if $0<u<1$. Between $\theta=-\alpha$ and $\theta=\pi+\alpha$ the function $g$ rises steadily, by

$$r(u)=2\sqrt{1-u^2}+u(\pi+2\alpha).$$

Here $r(0)=2$ and $dr/du=\pi+2\alpha>0$, so $r>2$. One can therefore choose a constant $c$ such that the whole interval $[c-1,c+1]$ lies inside this rise. The equation $g(\theta)=c+\cos\phi$ then has a solution on the rising branch for every $\phi$, and the resulting curve runs through all $\phi$ without closing.

**Height of the pocket.** A pocket around a minimum ends at its lowest neighbouring saddle. In units of $2t$, the saddle at $(0,-\pi+\alpha)$ lies above the minimum by

$$b=[\cos\alpha+u(\alpha-\pi)]-[-\cos\alpha-u\alpha]=2\cos\alpha-u(\pi-2\alpha).$$

Because $\pi/2-\alpha=\arccos u$, this is

$$b(u)=2\left[\sqrt{1-u^2}-u\arccos u\right]. \tag{4}$$

The other neighbouring saddles, at $(\pm\pi,-\alpha)$ and $(0,\pi+\alpha)$, lie at heights $2$ and $r(u)$ respectively. Since $db/du=-2\arccos u<0$ and $b(0)=2$, the height $b$ is the lowest for $u>0$. Above it, the region of lower $K$ spills along $\phi=0$ into an endless descending row of pockets, so it is no longer bounded. The energy range of the closed family around a minimum is therefore $\Delta=2tb$.

Near threshold, use $b(1)=0$ and integrate the derivative:

$$b=2\int_u^1\!\arccos s\,ds\simeq2\int_u^1\!\sqrt{2(1-s)}\,ds=\frac{4\sqrt2}{3}(1-u)^{3/2},$$

$$\Delta\simeq\frac{8\sqrt2}{3}\,t\left(1-\frac E{E_c}\right)^{3/2}. \tag{5}$$

**Area of the pocket.** At height $w<b$ above the minimum, (3) gives $1-\cos\phi=w-g(\theta)+g(-\alpha)$ on the orbit. Its dimensionless area is

$$A(w)=\int 2\arccos\!\left[1-w+g(\theta)-g(-\alpha)\right]d\theta, \tag{6}$$

taken between the turning points where the bracket equals one. The map $(\phi,\theta)\to(\pi-\phi,\pi-\theta)$ changes $K/2t$ into $\pi u-K/2t$. It turns minima into maxima and preserves area, so both kinds of pocket are equally large. The fraction of the zone on closed orbits is $2A(b)/(2\pi)^2$.

At $0.5E_c$ this fraction is 0.283, and at $0.9E_c$ it is 0.033. Integrating orbits from a $60\times60$ grid of starting points gives 0.281 and 0.033. The field thus removes most closed orbits well before it removes the last.

### (c) Motion above the threshold

For $u>1$, $g'(\theta)=u+\sin\theta$ is positive everywhere, so $g$ can be inverted. Equation (3) makes $\theta$ a single-valued, $2\pi$-periodic function of $\phi$. Multiplying the first equation of (1) by $a/\hbar$ gives

$$\dot\phi=-\Omega(u+\sin\theta),\qquad \Omega=\frac{2ta^2eB}{\hbar^2}. \tag{7}$$

Thus $k_x$ falls steadily while $k_y$ oscillates. One passage through the zone takes

$$T=\frac1\Omega\int_0^{2\pi}\frac{d\phi}{u+\sin\theta(\phi)}.$$

During this time $k_x$ changes by $-2\pi/a$ and $k_y$ returns. Averaging (1) gives $\langle v_x\rangle=0$ and $-2\pi\hbar/(aT)=-e(E+\langle v_y\rangle B)$. With $\omega=2\pi/T$ and the Bloch frequency $\omega_B=eEa/\hbar$,

$$\langle v_y\rangle=-\frac EB\left(1-\frac{\omega}{\omega_B}\right). \tag{8}$$

The second term comes from the net force that carries the electron through the zone. If $\langle v_y\rangle<0$, the magnetic force on average opposes the electric one and the passage takes longer than a Bloch period. If $\langle v_y\rangle>0$, the two forces add on average and $\omega>\omega_B$.

For $u\gg1$, equation (3) confines the variation of $\theta$ to order $1/u$. The electron then performs Bloch oscillations along $x$ and moves along $y$ with nearly the constant velocity $v_m\sin\theta_0$ set by its initial $k_y$.

### (d) Other field directions

For $\mathbf E=(E_x,E_y)$ the second equation of (1) becomes $\hbar\dot k_y=-e(E_y-v_xB)$. Closure now requires $\langle v_y\rangle=-E_x/B$ and $\langle v_x\rangle=E_y/B$. Each component of the velocity is limited by $v_m$, so neither $|E_x|$ nor $|E_y|$ may exceed $E_c$; if either equals $E_c$, the argument of part (a) again leaves stationary points at most.

Conversely, the conserved quantity is $K=\varepsilon+(\hbar/B)(E_xk_y-E_yk_x)$. If both components are smaller than $E_c$ in magnitude, it has a nondegenerate minimum at $\sin\theta=-E_x/E_c$, $\sin\phi=E_y/E_c$ with both cosines positive. Closed orbits therefore exist.

For a field along the diagonal the threshold magnitude is $\sqrt2E_c$. Of 3600 integrated orbits, 168 fail to travel a full zone width at $1.33E_c$, and none at $1.45E_c$. About a third of the 168 start on the line $k_xa-k_ya=\pi$ (modulo $2\pi$), a separatrix that leads into stationary points; the others are closed.

### (e) An artificial lattice in GaAs

Take $a=50$ nm, effective mass $0.067\,m_e$, $B=0.05$ T and the potential $V_0[\sin^2(\pi x/a)+\sin^2(\pi y/a)]$ with $V_0=10$ meV. The potential is separable, so each axis has its own one-dimensional miniband. Its first Fourier coefficient, from a plane-wave calculation, gives $t=0.1703$ meV. Raising the cutoff from 5 to 8 reciprocal vectors on each side of zero changes $t$ only at the level of rounding error. With $\hbar=0.6582$ meV ps,

$$v_m=\frac{2(0.1703)(50)}{0.6582}\ \frac{\text{nm}}{\text{ps}}\approx25.9\ \text{km/s},$$

$$E_c=v_mB\approx1.29\times10^3\ \text{V/m}=12.9\ \text{V/cm}.$$

As a test of the threshold, 2000 orbits were started on the lines $k_x=0$ and $k_x=\pi/a$. At $0.995E_c$, 94 of them stayed closed; at $1.005E_c$, none did.

**Two orbits.** At $0.5E_c$, the orbit starting from $k_x=0$, $k_ya=-0.124$ closes after 70.6 ps. Its mean velocity is $-12.94$ km/s along $y$, equal to $-E/B$ as (2) demands. At $1.5E_c$, the orbit starting from $\mathbf k=0$ crosses the zone in 74.5 ps, against a Bloch period $2\pi/\omega_B$ of 42.6 ps. Equation (8) gives

$$\langle v_y\rangle=-38.8\left(1-\frac{42.6}{74.5}\right)\text{km/s}\approx-16.6\ \text{km/s},$$

as does the integrated orbit. The drift speed $E/B=38.8$ km/s is beyond the band's reach. Here $k_ya$ still swings by 2.56 rad, so this field is far from the limit $u\gg1$.

**Further-neighbour hopping.** The argument of part (a) holds for any separable band if $v_m$ is replaced by its actual maximum velocity along one axis. The miniband has a hopping over two periods of $-0.062t$. Including hoppings over up to four periods raises the threshold to 13.1 V/cm, or by 1.2% of $E_c$.

**Orbital quantization.** In a magnetic field the two components of crystal momentum do not commute, and one state occupies a $\mathbf k$-area $2\pi eB/\hbar$. In the variables $(\phi,\theta)$ this is $2\pi h$, with $h=eBa^2/\hbar=2\pi\times0.0302=0.190$, where 0.0302 is the flux per cell in units of $h_{\rm P}/e$ ($h_{\rm P}$ is Planck's constant). The semiclassical levels obey $A=2\pi h(n+\tfrac12)$.

At $0.5E_c$ a pocket holds 4.68 such areas. The rule puts its lowest level 0.0296 meV above the minimum, and diagonalizing the corresponding quantum lattice chain gives 0.0292 meV. The pocket shrinks to half a quantum at $0.91E_c$, or about 11.7 V/cm. This estimates where the last quantized closed orbit disappears; the rule was tested for a deep level, not for that last one, which tunnelling to open orbits blurs. It lies about 9% below $E_c$, a larger change than the 1.2% from further-neighbour hopping.

**Other minibands.** The smallest gap to the next miniband at fixed $\mathbf k$ is 4.9 meV, while the largest force component along $x$ at $1.5E_c$, $e(E+v_mB)$, multiplied by $a$, is 0.16 meV. In a one-dimensional quantum sweep at this constant force, started at the zone centre, at most $1.3\times10^{-4}$ of the population lies outside the lowest miniband. A start at the zone edge raises this to about $4\times10^{-4}$, which is still small.

**Comparison with real layers.** Lithographic lattices in GaAs have periods of roughly tens to hundreds of nanometres, so 50 nm is towards the short end. The strong, uniform modulation is an assumption. The mobility used here, $2\times10^6$ cm²/Vs, is a rough value for a very good layer, and patterning may lower it. It gives a transport scattering time $\tau=\mu m/e=76$ ps, close to both orbit periods. Small-angle collisions, which affect the mobility little, can disturb an orbit sooner. Neglecting scattering is thus not justified for such a sample. Scattering does not move $E_c$, but an electron on a closed orbit completes at most about one circuit per scattering time, so this calculation does not predict a sharp change in the current at $E_c$. Open orbits can be faster: at $1.5E_c$ the passage through the zone takes between about 26 and 75 ps, depending on the starting point.

A larger $B$ at fixed $E/E_c$ shortens the orbit periods as $1/B$, by (7), but increases $h$ in proportion to $B$ and makes quantization more important. Disorder or screening that alters $t$ by 10% shifts $E_c$ by 10%. At 0.3 K, $k_BT$ is 0.026 meV, or 2% of the bandwidth $8t$. Temperature and filling decide which orbits are occupied, not which ones close in this model; heating by the field is not included. Nor is the repulsion between electrons, and here it is not small: with a relative permittivity of 12.9, two unscreened electrons one period apart repel with $e^2/4\pi\epsilon a\approx2.2$ meV, about $13t$ and more than the whole bandwidth, and two in the same well repel with several meV. The one-electron band, and with it this value of $E_c$, therefore describes the layer only if the electrons are dilute or their repulsion is strongly screened. With two spins, the lowest miniband holds $2/a^2=8\times10^{10}$ electrons per cm². A denser layer, as many GaAs samples are, also fills higher minibands, to which this value of $t$ does not apply. The remaining values are in the numerical output.

## Table of computed values

```
lattice period a = 50 nm
potential modulation V0 = 10.0 meV per axis
effective mass = 0.067 m_e
magnetic field B = 0.050 T
hopping t = 0.1703 meV
shift of t, plane-wave cutoff 5 to 8 = 3.6e-15 meV
maximum band velocity 2ta/hbar = 25.88 km/s
threshold field Ec = 12.94 V/cm
reduced time unit = 10.17 ps
closed seeds of 2000 at 0.995 Ec = 94
closed seeds of 2000 at 1.005 Ec = 0
closed zone fraction at 0.5 Ec: formula 0.2827, orbits 0.2811
closed zone fraction at 0.9 Ec: formula 0.0332, orbits 0.0333
separatrix height at 0.5 Ec: formula 0.2333 meV, orbits 0.2333 meV
separatrix height at 0.99 Ec: direct 0.6426 ueV, 3/2-power law 0.6423 ueV
diagonal field, closed seeds of 3600 at 1.33 Ec = 168
diagonal field, closed seeds of 3600 at 1.45 Ec = 0
closed orbit at 0.5 Ec: start ky a = -0.1236 rad
closed orbit period = 70.55 ps
closed orbit mean vy = -12.938 km/s
-E/B at 0.5 Ec = -12.938 km/s
open orbit field 1.5 Ec = 19.41 V/cm, start k = 0
open orbit period = 74.46 ps
Bloch period h/(eEa) at 1.5 Ec = 42.62 ps
open orbit swing of ky a = 2.555 rad
open orbit mean vy: orbit -16.598 km/s, formula -16.598 km/s
-E/B at 1.5 Ec = -38.814 km/s
second-neighbour ratio t2/t = -0.0618
threshold with full miniband = 13.09 V/cm
relative threshold shift = 1.21 percent
flux per cell = 0.0302 h/e
lowest pocket level at 0.5 Ec: chain 0.02922 meV, area rule 0.02963 meV
pocket area / quantum at 0.5 Ec = 4.68
last quantized closed orbit estimated at E/Ec = 0.907
gap to next miniband at zone edge = 4.905 meV
largest force times a at 1.5 Ec = 0.1617 meV
largest interband population = 1.31e-04
mobility = 2.0e+06 cm2/Vs
scattering time = 76.2 ps
open period / scattering time = 0.98
closed period / scattering time = 0.93
temperature = 0.3 K, kT = 0.0259 meV
bandwidth 8t = 1.363 meV, kT/8t = 0.0190
```
